**Negative capacitance and subthreshold swing in an undoped double-gate transistor**

The program tests the swing formula SS = ln10·(Q/Cs + Q/Cox − Q/|Cfe|), where Q is the mobile charge per gate area, Cs = dQ/dψs the semiconductor capacitance, Cox the oxide capacitance and Cfe the negative ferroelectric capacitance. It integrates Poisson's equation across the film and asserts that finite-difference swings agree with the closed formula from deep subthreshold to the on state. It also asserts that the saving is halved for a saturated drain, that the hysteresis limit on thickness matches the loss of monotonic Vg(Q), and that the swing floor for a linear ferroelectric holds. Further assertions cover a doped bulk transistor, interface traps, a floating internal metal and short-channel coupling, the last against a two-dimensional Laplace solution. The output shows a saving of 0.004 mV/dec four decades below threshold charge and 3.8 mV/dec one decade below it. At equal mobile charge, two decades below threshold, the bulk transistor gains 4.4 mV/dec and the undoped film 0.38 mV/dec. The ferroelectric's uniform, quasi-static negative capacitance is assumed throughout, not tested.

## Numerical check

```python
# Result under test: in an ideal undoped double-gate transistor the swing is
#   SS = ln10 * (Q/Cs + Q/Cox - Q/|Cfe|),
# so a negative-capacitance layer saves only ln10*Q/|Cfe|, which vanishes with
# the mobile charge Q below threshold, while Q/Cs stays at kT/q.
# Q: mobile charge per gate area; Cs = dQ/dpsi: semiconductor capacitance;
# Cox: oxide capacitance; Cfe: ferroelectric capacitance (negative);
# psi: surface potential; ferroelectric field E = -alpha*D + beta*D^3, D = Q.
# SI units inside; engineering units in the printed output.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

q, hbar, me = sc.e, sc.hbar, sc.m_e
LN10 = np.log(10.0)
T = 300.0
phit = sc.k * T / q
eps_si, eps_ox = 11.7 * sc.epsilon_0, 3.9 * sc.epsilon_0
ni = 1e16                      # rough intrinsic density of silicon, m^-3
t_film, t_ox, t_fe = 6e-9, 0.7e-9, 10e-9
half = t_film / 2
Pr, Ec = 0.20, 1e8             # C/m^2, V/m
Cox = eps_ox / t_ox
alpha = 1.5 * np.sqrt(3) * Ec / Pr
beta = alpha / Pr**2
inv_cfe = alpha * t_fe         # 1/|Cfe| at small charge
inv_cins = 1 / Cox - inv_cfe   # inverse capacitance of the whole gate stack
Q_t = Cox * phit               # threshold charge
Q_on = 0.01                    # on-state charge, C/m^2
thermal = LN10 * phit

# Landau coefficients must reproduce the chosen coercive field and polarization
P = np.linspace(0, Pr, 20001)
field = -alpha * P + beta * P**3
assert abs(-field.min() / Ec - 1) < 1e-6 and abs(field[-1]) < 1e-6 * Ec


def theta_of(Q):
    """Film parameter theta from theta*tan(theta) = Q*half/(2*eps*phit)."""
    c = Q * half / (2 * eps_si * phit)
    return brentq(lambda th: th * np.tan(th) - c, 0, np.pi / 2 - 1e-9,
                  xtol=1e-16)


def g_factor(Q):
    """Closed form of Q/(Cs*phit)."""
    th = theta_of(Q)
    return 2 * (1 + th * np.tan(th)) / (1 + th / (np.sin(th) * np.cos(th)))


def film_state(Q_target):
    """Integrate Poisson's equation from the film centre to its surface."""
    n0 = 2 * eps_si * phit * theta_of(Q_target)**2 / (q * half**2)
    a = q * n0 * half**2 / (eps_si * phit)
    sol = solve_ivp(lambda s, y: [y[1], a * np.exp(y[0])], (0, 1), [0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-20)
    u, du = sol.y[:, -1]
    Q = eps_si * phit * du / half
    assert abs(Q / Q_target - 1) < 1e-6
    return phit * (np.log(n0 / ni) + u), Q


def gate_voltage(psi, Q, t, cubic=beta, C_trap=0.0, C_float=0.0):
    """Series voltages; traps sit at the film, C_float on a floating metal."""
    D_ox = Q + C_trap * psi
    V_int = psi + D_ox / Cox
    D_fe = D_ox + C_float * V_int
    return V_int + t * (-alpha * D_fe + cubic * D_fe**3)


def numeric_swing(Q, t, **kw):
    (p1, Q1), (p2, Q2) = film_state(Q * 0.999), film_state(Q * 1.001)
    dV = gate_voltage(p2, Q2, t, **kw) - gate_voltage(p1, Q1, t, **kw)
    return dV / np.log10(Q2 / Q1)


def formula_swing(Q, t):
    return LN10 * (phit * g_factor(Q) + Q / Cox
                   - alpha * t * Q + 3 * beta * t * Q**3)


# Swing from integrated Poisson equation against the closed formula
rows = []
for fraction in (1e-4, 1e-2, 1e-1, 1.0):
    Q = fraction * Q_t
    s0, s1 = numeric_swing(Q, 0.0), numeric_swing(Q, t_fe)
    assert abs(s0 / formula_swing(Q, 0.0) - 1) < 1e-5
    assert abs(s1 / formula_swing(Q, t_fe) - 1) < 1e-5
    assert abs((s0 - s1) / (LN10 * Q * inv_cfe) - 1) < 2e-3
    rows.append((fraction, s0, s1))
assert abs(numeric_swing(Q_on, t_fe) / formula_swing(Q_on, t_fe) - 1) < 1e-5
assert abs(g_factor(1e-6 * Q_t) - 1) < 1e-4 and 1.7 < g_factor(0.05) < 2

# Charge-voltage table over many decades, from the integrated equation
states = np.array([film_state(Q) for Q in np.geomspace(1e-8 * Q_t, 0.05, 240)])
psi_tab, Q_tab = states[:, 0], states[:, 1]


# Saturated drain: current is the charge integrated along the channel
def saturated_swing(Q_source, t, V_drain=0.3):
    V_tab = gate_voltage(psi_tab, Q_tab, t)
    lnQ = CubicSpline(V_tab, np.log(Q_tab))
    psi, Q = film_state(Q_source)
    Vg = gate_voltage(psi, Q, t)

    def current(V):
        return quad(lambda v: np.exp(lnQ(V - v)), 0, V_drain,
                    epsabs=0, epsrel=1e-8, limit=200)[0]
    d = 1e-4
    return 2 * d / np.log10(current(Vg + d) / current(Vg - d))


sat0, sat1 = (saturated_swing(Q_t / 10, t) for t in (0.0, t_fe))
assert abs((sat0 - sat1) / (LN10 * Q_t / 10 * inv_cfe / 2) - 1) < 0.02

# Gate voltage saved over five decades below threshold, and in the on state
low, top, on = film_state(1e-5 * Q_t), film_state(Q_t), film_state(Q_on)
span0 = gate_voltage(*top, 0.0) - gate_voltage(*low, 0.0)
span1 = gate_voltage(*top, t_fe) - gate_voltage(*low, t_fe)
saved_on = gate_voltage(*on, 0.0) - gate_voltage(*on, t_fe)
assert abs((span0 - span1) / (Q_t * inv_cfe) - 1) < 1e-3

# Floor for a linear ferroelectric at the edge of hysteresis at Q_on
Q_sub = Q_t / 100
t_linear = numeric_swing(Q_on, 0.0) / (LN10 * Q_on) / alpha
floor_num = numeric_swing(Q_sub, t_linear, cubic=0.0)
Cs_sub = Q_sub / (phit * g_factor(Q_sub))
Cs_on = Q_on / (phit * g_factor(Q_on))
floor = thermal * g_factor(Q_sub) * (1 - Cs_sub / Cs_on)
assert abs(floor_num / floor - 1) < 1e-5

# Thickest hysteresis-free Landau ferroelectric, checked by monotonicity
best = minimize_scalar(
    lambda Q: 1e9 * (1 / Cox + phit * g_factor(Q) / Q)
    / (alpha - 3 * beta * Q**2), bounds=(1e-3, 0.05), method="bounded")
Q_crit, t_crit = best.x, best.fun * 1e-9
assert np.all(np.diff(gate_voltage(psi_tab, Q_tab, 0.99 * t_crit)) > 0)
assert np.any(np.diff(gate_voltage(psi_tab, Q_tab, 1.01 * t_crit)) < 0)
swing_crit = numeric_swing(Q_sub, t_crit)
assert abs(swing_crit / formula_swing(Q_sub, t_crit) - 1) < 1e-5

# Control: doped bulk transistor at the same mobile charge
Na = 3e24


def bulk_field(psi):
    u = psi / phit
    return np.sqrt(2 * q * Na * phit / eps_si * (
        u + np.exp(-u) - 1 + (ni / Na)**2 * (np.exp(u) - u - 1)))


def bulk_mobile(psi):
    return quad(lambda p: q * ni**2 / Na * np.exp(p / phit) / bulk_field(p),
                psi - 0.5, psi, epsabs=0, epsrel=1e-10, limit=200)[0]


psi_b = brentq(lambda p: np.log(bulk_mobile(p) / Q_sub), 0.6, 1.1)


def bulk_swing(t):
    d = 1e-4
    V = [gate_voltage(p, eps_si * bulk_field(p), t)
         for p in (psi_b - d, psi_b + d)]
    return (V[1] - V[0]) / np.log10(bulk_mobile(psi_b + d)
                                    / bulk_mobile(psi_b - d))


bulk0, bulk1 = bulk_swing(0.0), bulk_swing(t_fe)
Cd = np.sqrt(q * Na * eps_si / (2 * (psi_b - phit)))
bulk_saving = thermal * (Cd + Q_sub / phit) * inv_cfe
# 4 %: the formula drops terms of order phit/(2 psi) and the cubic term
assert abs((bulk0 - bulk1) / bulk_saving - 1) < 0.04

# Interface traps, and parasitic capacitance on a floating internal metal
Q_deep = 1e-4 * Q_t
C_trap = q * 1e16              # 1e12 traps per eV and cm^2
trap0, trap1 = (numeric_swing(Q_deep, t, C_trap=C_trap) for t in (0.0, t_fe))
assert abs(trap0 / (thermal * (1 + C_trap / Cox)) - 1) < 2e-3
assert abs(trap1 / (thermal * (1 + C_trap * inv_cins)) - 1) < 2e-3
C_float = 0.01
float1 = numeric_swing(Q_deep, t_fe, C_float=C_float)
assert abs(float1 / (thermal * (1 - C_float * inv_cfe)) - 1) < 5e-3
usable = Q_tab <= Q_on
assert np.all(np.diff(gate_voltage(psi_tab, Q_tab, t_fe,
                                   C_float=C_float)[usable]) > 0)

# Source/drain coupling at the film centre: Laplace solution and leading mode
L = 20e-9


def coupling_mode(C):
    kap = brentq(lambda k: k * np.tan(k) - C * half / eps_si,
                 1e-6, np.pi / 2 - 1e-9)
    return (4 * np.sin(kap) / (2 * kap + np.sin(2 * kap))
            / np.cosh(kap * L / (2 * half)))


def coupling_grid(C, nx=120, ny=31):
    dx, dy = L / 2 / nx, half / (ny - 1)

    def second_derivative(n, h):
        up, down = np.ones(n - 1), np.ones(n - 1)
        up[0] = 2.0
        return up, down, -2.0 * np.ones(n), h**2
    up, down, mid, h2 = second_derivative(nx, dx)
    Ax = diags([down, mid, up], [-1, 0, 1]) / h2
    up, down, mid, h2 = second_derivative(ny, dy)
    down[-1] = 2.0
    mid[-1] -= 2 * dy * C / eps_si
    Ay = diags([down, mid, up], [-1, 0, 1]) / h2
    A = kron(Ax, identity(ny)) + kron(identity(nx), Ay)
    rhs = np.zeros((nx, ny))
    rhs[-1, :] = -1 / dx**2
    return spsolve(A.tocsc(), rhs.ravel())[0]


short = []
for C in (Cox, 1 / inv_cins):
    f = coupling_mode(C)
    assert abs(coupling_grid(C) / f - 1) < 0.02
    short.append(thermal / (1 - f))

# Sizes of further neglected effects (rough masses and barriers)
N2d = 2 * 0.19 * me * sc.k * T / (np.pi * hbar**2)


def degeneracy(Q):
    y = 2 * Q / q / N2d
    return y * (1 + 1 / np.expm1(y))


confinement = (np.pi * hbar / t_film)**2 / (2 * 0.92 * me) / q
wkb_ox = np.exp(-2 * t_ox * np.sqrt(2 * 0.5 * me * 3.1 * q) / hbar)
wkb_sd = np.exp(-2 * L * np.sqrt(2 * 0.19 * me * 0.3 * q) / hbar)
thermal_sd = np.exp(-0.3 / phit)
hot = LN10 * sc.k * 358.15 / q


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("temperature", T, "K")
show("film thickness", t_film * 1e9, "nm")
show("oxide thickness", t_ox * 1e9, "nm")
show("ferroelectric thickness", t_fe * 1e9, "nm")
show("remanent polarization", Pr * 100, "uC/cm2")
show("coercive field", Ec / 1e8, "MV/cm")
show("thermal voltage kT/q", phit * 1e3, "mV")
show("thermal swing", thermal * 1e3, "mV/dec")
show("Landau alpha (magnitude)", alpha, "m/F")
show("oxide capacitance", Cox * 100, "uF/cm2")
show("ferroelectric capacitance", -100 / inv_cfe, "uF/cm2")
show("whole gate-stack capacitance", 100 / inv_cins, "uF/cm2")
show("threshold charge Q_t", Q_t * 100, "uC/cm2")
for fraction, s0, s1 in rows:
    print(f"Q/Q_t={fraction:g}: swing without {s0*1e3:.4f}, "
          f"with {s1*1e3:.4f}, saved {(s0-s1)*1e3:.4f} mV/dec")
show("factor g at Q_t", g_factor(Q_t), "(no unit)")
show("saturated drain, Q_t/10, without", sat0 * 1e3, "mV/dec")
show("saturated drain, Q_t/10, with", sat1 * 1e3, "mV/dec")
show("gate span, 5 decades to Q_t, without", span0 * 1e3, "mV")
show("gate span, 5 decades to Q_t, with", span1 * 1e3, "mV")
show("on-state charge", Q_on * 100, "uC/cm2")
show("gate voltage saved in on state", saved_on * 1e3, "mV")
show("Cs at Q_t/100", Cs_sub * 100, "uF/cm2")
show("Cs in on state", Cs_on * 100, "uF/cm2")
show("linear hysteresis-limit thickness", t_linear * 1e9, "nm")
show("swing floor there, at Q_t/100", floor * 1e3, "mV/dec", ".3f")
show("Landau hysteresis-limit thickness", t_crit * 1e9, "nm")
show("charge where that limit is set", Q_crit * 100, "uC/cm2")
show("swing at that limit, at Q_t/100", swing_crit * 1e3, "mV/dec", ".3f")
show("bulk doping", Na / 1e6, "cm^-3")
show("bulk depletion capacitance", Cd * 100, "uF/cm2")
show("bulk swing at Q_t/100, without", bulk0 * 1e3, "mV/dec")
show("bulk swing at Q_t/100, with", bulk1 * 1e3, "mV/dec")
show("trap capacitance (1e12 /eV/cm2)", C_trap * 100, "uF/cm2")
show("swing with traps, without ferroelectric", trap0 * 1e3, "mV/dec")
show("swing with traps, with ferroelectric", trap1 * 1e3, "mV/dec")
show("gate length for short-channel size", L * 1e9, "nm")
show("short-channel swing, without", short[0] * 1e3, "mV/dec")
show("short-channel swing, with", short[1] * 1e3, "mV/dec")
show("floating-metal parasitic", C_float * 100, "uF/cm2")
show("swing with floating metal", float1 * 1e3, "mV/dec")
show("degeneracy factor at Q_t/10", degeneracy(Q_t / 10), "(no unit)")
show("degeneracy factor at Q_t", degeneracy(Q_t), "(no unit)")
show("confinement energy", confinement * 1e3, "meV")
show("oxide field in on state", Q_on / eps_ox / 1e8, "MV/cm")
show("oxide field at Landau-limit charge", Q_crit / eps_ox / 1e8, "MV/cm")
show("oxide tunnelling factor", wkb_ox, "(no unit)", ".1e")
show("source-drain tunnelling factor, 0.3 eV", wkb_sd, "(no unit)", ".1e")
show("thermal factor over 0.3 eV", thermal_sd, "(no unit)", ".1e")
show("thermal swing at 85 C", hot * 1e3, "mV/dec")
print("all good")
```

Running it gives:

```
temperature: 300 K
film thickness: 6 nm
oxide thickness: 0.7 nm
ferroelectric thickness: 10 nm
remanent polarization: 20 uC/cm2
coercive field: 1 MV/cm
thermal voltage kT/q: 25.85 mV
thermal swing: 59.53 mV/dec
Landau alpha (magnitude): 1.299e+09 m/F
oxide capacitance: 4.933 uF/cm2
ferroelectric capacitance: -7.698 uF/cm2
whole gate-stack capacitance: 13.73 uF/cm2
threshold charge Q_t: 0.1275 uC/cm2
Q/Q_t=0.0001: swing without 59.5352, with 59.5314, saved 0.0038 mV/dec
Q/Q_t=0.01: swing without 60.4043, with 60.0229, saved 0.3815 mV/dec
Q/Q_t=0.1: swing without 68.2341, with 64.4196, saved 3.8146 mV/dec
Q/Q_t=1: swing without 140.6514, with 102.5102, saved 38.1412 mV/dec
factor g at Q_t: 1.363 (no unit)
saturated drain, Q_t/10, without: 63.89 mV/dec
saturated drain, Q_t/10, with: 61.99 mV/dec
gate span, 5 decades to Q_t, without: 334.2 mV
gate span, 5 decades to Q_t, with: 317.7 mV
on-state charge: 1 uC/cm2
gate voltage saved in on state: 129.6 mV
Cs at Q_t/100: 0.0491 uF/cm2
Cs in on state: 20.28 uF/cm2
linear hysteresis-limit thickness: 19.4 nm
swing floor there, at Q_t/100: 59.664 mV/dec
Landau hysteresis-limit thickness: 18.02 nm
charge where that limit is set: 2.426 uC/cm2
swing at that limit, at Q_t/100: 59.717 mV/dec
bulk doping: 3e+18 cm^-3
bulk depletion capacitance: 0.5196 uF/cm2
bulk swing at Q_t/100, without: 67.39 mV/dec
bulk swing at Q_t/100, with: 62.97 mV/dec
trap capacitance (1e12 /eV/cm2): 0.1602 uF/cm2
swing with traps, without ferroelectric: 61.47 mV/dec
swing with traps, with ferroelectric: 60.23 mV/dec
gate length for short-channel size: 20 nm
short-channel swing, without: 65.39 mV/dec
short-channel swing, with: 61.78 mV/dec
floating-metal parasitic: 1 uF/cm2
swing with floating metal: 51.8 mV/dec
degeneracy factor at Q_t/10: 1.02 (no unit)
degeneracy factor at Q_t: 1.206 (no unit)
confinement energy: 11.35 meV
oxide field in on state: 2.896 MV/cm
oxide field at Landau-limit charge: 7.027 MV/cm
oxide tunnelling factor: 1.3e-04 (no unit)
source-drain tunnelling factor, 0.3 eV: 5.6e-22 (no unit)
thermal factor over 0.3 eV: 9.1e-06 (no unit)
thermal swing at 85 C: 71.06 mV/dec
all good
```
